# Thermal and tunnel broadening of charge polarisation in a double dot

Q: You sweep one electron from the left dot to the right dot and the charge signal changes gradually, not in a jump. Temperature smears the step and so does tunnelling. How can one smooth curve tell you which did it?

A: That depends on the shape of the curve, so we need the curve first. Each dot, $L$ and $R$, has one orbital. The detuning $\varepsilon$ is the energy of $L$ minus that of $R$, so positive $\varepsilon$ favours the right dot. With tunnel coupling $t>0$, taken as constant during the sweep,

$$H=\frac{\varepsilon}{2}\big(|L\rangle\langle L|-|R\rangle\langle R|\big)+t\big(|L\rangle\langle R|+|R\rangle\langle L|\big).$$

The polarisation is $P=p_R-p_L$, running from $-1$ to $+1$. I assume that the sweep is slow enough for equilibrium at temperature $T$, and that the bath is coupled too weakly to alter $H$.

Q: Then work out $P$ without guessing where the temperature enters.

A: As a matrix in the order $L,R$, $H$ has diagonal elements $\pm\varepsilon/2$ and off-diagonal elements $t$. In $H^2$ the off-diagonal elements cancel, $\frac{\varepsilon}{2}t-t\frac{\varepsilon}{2}=0$, and both diagonal ones are $\varepsilon^2/4+t^2$. So

$$H^2=\left(\frac{\Omega}{2}\right)^2\mathbb 1,\qquad \Omega=\sqrt{\varepsilon^2+4t^2},$$

and the levels are $\pm\Omega/2$. Let $\beta=1/kT$. In the series for $e^{-\beta H}$, even powers of $H$ are multiples of the unit matrix and odd powers are multiples of $H$:

$$e^{-\beta H}=\cosh\frac{\beta\Omega}{2}\,\mathbb 1-\frac{2H}{\Omega}\sinh\frac{\beta\Omega}{2}.$$

Since $H$ has zero trace, the partition function is $Z=2\cosh(\beta\Omega/2)$. Dividing by it,

$$\rho=\frac12\left[\mathbb 1-\frac{2H}{\Omega}\tanh\frac{\Omega}{2kT}\right].$$

The diagonal elements are $p_L=\frac12[1-\frac{\varepsilon}{\Omega}\tanh\frac{\Omega}{2kT}]$ and $p_R=\frac12[1+\frac{\varepsilon}{\Omega}\tanh\frac{\Omega}{2kT}]$. Their difference is

$$P=\frac{\varepsilon}{\Omega}\tanh\frac{\Omega}{2kT}.$$

Q: The electron has a spin. Why is it missing?

A: If both dots have the same $g$ factor and tunnelling conserves spin, the Hamiltonian is a sum of an orbital part and a spin part that commute. The Gibbs state is then a product, and tracing out the spin leaves $\rho$ unchanged. A difference $\Delta g$ shifts the detuning by $\pm\Delta g\,\mu_BB/2$ for the two spins. For $\Delta g=0.001$ at 1 T that is $\pm0.03$ µeV.

Q: Your formula is a product of a tunnelling factor and a factor containing both $t$ and $T$. That looks like mixing, not separation.

A: Look at what is missing from full polarisation. Let $f=1/(1+e^{\Omega/kT})$ be the population of the upper level. The populations differ by $(1-f)-f$, so $\tanh(\Omega/2kT)=1-2f$ and

$$1-P=\underbrace{\left(1-\frac{\varepsilon}{\Omega}\right)}_{\text{ground state}}+\underbrace{2f\,\frac{\varepsilon}{\Omega}}_{\text{excitation}}.$$

The first part is there at zero temperature: the ground state itself extends into the wrong dot. The second comes from thermal occupation of the upper state, whose polarisation is opposite. The first part does not contain $T$. The second does contain $t$, through $\Omega$, so the split is exact within the model but the thermal part is not a function of temperature alone.

Q: Do the two parts at least look different?

A: They do in the tails. For $\varepsilon\gg 2t$,

$$1-\frac{\varepsilon}{\Omega}=1-\left(1+\frac{4t^2}{\varepsilon^2}\right)^{-1/2}\simeq\frac{2t^2}{\varepsilon^2}.$$

For $t\to0$, with equilibrium still reached, $\Omega\to\varepsilon$ and the thermal part becomes $2/(1+e^{\varepsilon/kT})\simeq2e^{-\varepsilon/kT}$ once $\varepsilon\gg kT$. Tunnelling leaves a power-law tail and temperature an exponential one.

Take round numbers: $t=10$ µeV and $T=0.15$ K, so $kT=12.93$ µeV. At $\varepsilon=20$ µeV, $P=0.565$; the ground state accounts for 0.293 of the missing polarisation and excitation for 0.143. At 100 µeV the parts are 0.0194 and 0.0007. Far out, what remains is nearly all tunnelling.

Q: Tails are where the signal is weakest. I would measure the slope in the middle.

A: The slope is useful, but its origin needs care. From $d\Omega/d\varepsilon=\varepsilon/\Omega$,

$$\frac{d}{d\varepsilon}\frac{\varepsilon}{\Omega}=\frac1\Omega-\frac{\varepsilon^2}{\Omega^3}=\frac{4t^2}{\Omega^3},$$

and the product rule gives

$$P'=\frac{4t^2}{\Omega^3}\tanh\frac{\Omega}{2kT}+\frac{\varepsilon^2}{\Omega^2}\,\frac{1}{2kT}\,\mathrm{sech}^2\frac{\Omega}{2kT}.$$

In the first term the eigenstates change while their populations stay fixed. In the second the populations change. At $\varepsilon=0$ the second vanishes, because the gap is stationary there.

Q: So the slope at the centre is purely a tunnelling effect, and I can read $t$ from it?

A: No. The eigenstates do the moving, but the frozen populations still depend on temperature. At the centre $\Omega=2t$, hence

$$P'(0)=\frac{1}{2t}\tanh\frac{t}{kT}.$$

For $t\ll kT$ this tends to $1/(2kT)$, with no $t$ left in it. In that limit the first term is, where it matters, $\frac{1}{2kT}\frac{4t^2}{\varepsilon^2+4t^2}$: a peak of thermal height and tunnelling width. Its integral from 0 to $\infty$ is $\pi t/(2kT)$, a small share of the half-step from $P=0$ to $P=1$. Repopulation supplies the rest. In the example, with $t$ and $kT$ comparable, the eigenstate term carries 75.5 % of the step.

Q: Then define a width and show me how the two broadenings combine.

A: Let $W$ be the reciprocal of the central slope, and let $x=t/kT$:

$$W=\frac1{P'(0)}=2t\coth\frac{t}{kT}=2kT\,x\coth x.$$

Since $\coth x>1$, $W>2t$. Since $\tanh x<x$, $W>2kT$. For an upper bound write

$$x\coth x=x+\frac{2x}{e^{2x}-1}<x+1,$$

because $e^{2x}-1>2x$. Thus $W<2t+2kT$. In the example $x=0.7736$ and $\tanh x=0.649$, so $W=20/0.649=30.8$ µeV. The cold limit would be 20.0 µeV and the limit $t\to0$ would be 25.9 µeV. Their sum is 45.9 µeV, so the widths do not add.

Q: That is one number for two unknowns. I can trade $t$ against $T$ and keep $W$ fixed.

A: Right, a second number is needed, one that weights the tails. Take the missing area on the positive side,

$$A=\int_0^\infty(1-P)\,d\varepsilon.$$

The ground-state part is elementary, since $\Omega$ is an antiderivative of $\varepsilon/\Omega$:

$$\int_0^\infty\left(1-\frac{\varepsilon}{\Omega}\right)d\varepsilon=\big[\varepsilon-\Omega\big]_0^\infty=0-(-2t)=2t.$$

At the upper limit $\varepsilon-\Omega=-4t^2/(\varepsilon+\Omega)\to0$. In the thermal part use $\varepsilon\,d\varepsilon=\Omega\,d\Omega$, with $\Omega$ starting at $2t$:

$$\int_0^\infty 2f\frac{\varepsilon}{\Omega}\,d\varepsilon=\int_{2t}^\infty\frac{2\,d\Omega}{1+e^{\Omega/kT}}=2kT\ln\left(1+e^{-2t/kT}\right).$$

The last step uses the antiderivative $-2kT\ln(1+e^{-\Omega/kT})$. Together,

$$A=2t+2kT\ln\left(1+e^{-2t/kT}\right)=2kT\ln\left(2\cosh\frac{t}{kT}\right),$$

where the second form follows by writing $2t=2kT\ln e^{t/kT}$ and merging the logarithms.

In the example the ground state gives 20.0 µeV. The thermal part is $25.85\times\ln(1+e^{-1.547})=4.99$ µeV. So $A=24.99$ µeV, of which 80 % is tunnelling. This differs from the 75.5 % above because it answers another question: that figure divides the rise of $P$, this one the missing area.

Q: Two equations in two unknowns can still have several solutions. Can you exclude that?

A: Divide them, so that the energy scale drops out:

$$r(x)=\frac AW=\frac{\Lambda\tanh x}{x},\qquad \Lambda=\ln(2\cosh x).$$

If $r$ rises strictly with $x$, there is one solution. Taking the logarithmic derivative, with $\Lambda'=\tanh x$,

$$\frac{d\ln r}{d\ln x}=\frac{x\tanh x}{\Lambda}+\frac{x}{\sinh x\cosh x}-1.$$

Abbreviate $s=\sinh x$, $c=\cosh x$. Since $sc=\frac12\sinh2x>x$, positivity of this expression is equivalent to

$$\Lambda<M,\qquad M=\frac{x s^2}{sc-x}.$$

I place $x\coth x$ between the two.

First, $M>x\coth x$ means $s^3>c(sc-x)$. With $c^2=1+s^2$ the right side is $s+s^3-xc$, so the condition is $xc>s$, or $x>\tanh x$, which holds.

Second, put $u=e^{-2x}$, so $0<u<1$ and $2x=-\ln u$. Then

$$x\coth x-x=\frac{-u\ln u}{1-u}>u>\ln(1+u)=\Lambda-x.$$

The first inequality uses $-\ln u>1-u$. Hence $\Lambda<x\coth x<M$, and $r$ is strictly increasing.

Q: What range does it cover, and what happens at the ends?

A: For small $x$, $\Lambda\simeq\ln2+x^2/2$ and $\tanh x/x\simeq1-x^2/3$, so

$$r\simeq\ln2+\left(\frac12-\frac{\ln2}{3}\right)x^2\simeq0.693+0.269\,x^2.$$

For large $x$, $\Lambda\simeq x+e^{-2x}$ and $\tanh x\simeq1-2e^{-2x}$, so

$$r\simeq1-\left(2-\frac1x\right)e^{-2x}.$$

The ratio therefore runs from $\ln2$ to 1, and it is flat at both ends. Keep $t=10$ µeV and change $T$ alone. At 1 K, $r=0.6967$, close to the hot limit: the curve is a thermometer and says little about $t$. At 0.02 K, $r=1.0000$ to the digits shown: $W$ gives $2t$, and the temperature can hardly be read. The method separates the two when $t$ and $kT$ are comparable.

Q: Give me the recipe for that middle range.

A: Solve $r(x)=A/W$ for $x$; then

$$t=\frac W2\tanh x,\qquad kT=\frac tx.$$

For the example $A/W=24.99/30.82=0.811$, which gives $x=0.774$, $t=10.0$ µeV and $T=0.150$ K. As a test, $W$ and $A$ were also measured on a curve obtained by diagonalising $H$ at these parameters and weighting the levels with Boltzmann factors. The inversion returned 10.000 µeV and 0.1500 K.

Q: My horizontal axis is a gate voltage, not an energy.

A: If $\varepsilon=\alpha V$ with a constant lever arm $\alpha$, both $W$ and $A$ are divided by $\alpha$ on the voltage axis, and their ratio is unchanged. You obtain $x=t/kT$ without knowing $\alpha$. To get $t$ and $T$ separately you need $\alpha$, or an independent value of one of them. With $\alpha=0.1$ eV/V, the width of 30.8 µeV appears as 0.308 mV.

Q: And how forgiving is it of errors?

A: Not very. The relative error in $x$ is that in $A/W$ divided by $d\ln r/d\ln x$. Here 1 % in $A/W$ becomes 4.8 % in $x$.

The sweep window matters for this reason. Beyond $\varepsilon=E$, with $E\gg2t$ and far enough out for the exponential thermal tail to be negligible beside the power law, the lost area is nearly all ground-state part:

$$\int_E^\infty\left(1-\frac{\varepsilon}{\Omega}\right)d\varepsilon=\sqrt{E^2+4t^2}-E\simeq\frac{2t^2}{E}.$$

For $E=200$ µeV this is 1.0 µeV, or 4.0 % of $A$. Left uncorrected, it would lower $x$ by roughly 19 % in the linear estimate. One can add the lost area using a first value of $t$ and repeat.

The vertical scale matters too. At 200 µeV, $P=0.995$. Calling that signal 1 multiplies $P$ by 1.005 and removes about $0.005\times(200-24)\simeq0.9$ µeV more, where $200-24$ is the area under $P$ within the window. It also narrows $W$ by 0.5 %, and this error alone lowers the inferred $t$ to about 8.5 µeV. A fit of the whole formula, with the signal scale left free, avoids assuming that the plateau has been reached. It still needs data well into the tails, because in a short, noisy sweep the scale, $t$ and $T$ can be traded against one another. A real sensor also responds directly to the swept gate, which adds a sloping background. A slope worth only $\pm0.01$ in $P$ at 200 µeV shifts $t$ by roughly 10 % in such a fit and by 15 to 20 % in the area method. The background must therefore be removed or fitted as a further parameter, which widens the error bars.

Q: Silicon has valleys, and dots have excited orbitals. Your two levels are a convenience.

A: They are, and the area shows what the convenience costs. Let the electron in either dot also tunnel to an excited level of the other, with coupling $t'$ and excitation energies $G_L$ and $G_R$ much larger than $t$, $t'$ and $kT$. Near the centre, second-order perturbation theory lowers the left ground level by $t'^2/G_R$ and the right one by $t'^2/G_L$.

To turn this into an area, use the free energy $F=-kT\ln Z$. Since $dF/d\varepsilon=\langle dH/d\varepsilon\rangle=-P/2$, integrating $P$ gives differences of $-2F$. Averaging the missing areas on the two sides of the point $P=0$ gives $A=-2F$ at that point, because far away $F\to-|\varepsilon|/2$ and cancels the integral of 1. The mean lowering of the two levels thus raises the area by

$$\Delta A\simeq t'^2\left(\frac1{G_L}+\frac1{G_R}\right).$$

For valleys take $t'=10$ µeV and gaps of 500 and 600 µeV: $\Delta A\simeq0.37$ µeV. Diagonalising the four-level model gives 0.36 µeV. For orbitals take $t'=30$ µeV and gaps of 2000 and 2500 µeV: the estimate is 0.81 µeV and diagonalisation gives 0.80 µeV. The more distant levels do more harm here because their assumed coupling is three times larger and enters squared.

Q: What does that do to the inferred numbers?

A: The widths hardly change, so the larger area is mistaken for stronger tunnelling. Feeding the four-level curves into the two-level inversion gives $t=10.4$ µeV and $T=0.147$ K with valleys, and $t=11.0$ µeV and $T=0.143$ K with orbitals. The true values are 10 µeV and 0.15 K, so the orbital case errs by $+10$ % in $t$ and $-5$ % in $T$.

These figures are for integration over the whole curve. The extra ground-state admixture on the right side is about $t'^2/(\varepsilon+G_L)^2$, which spreads over a detuning of order $G_L$. A 200 µeV window catches only part of it. If the two-level area is taken over the same window, the error in $t$ falls to about 1 % in both cases.

Q: The oxide also has charge traps. Their noise shifts the detuning while I average. Surely that just looks like heat?

A: Mostly, for slow Gaussian noise. If the rms detuning $\sigma$ is small compared with the width of the curve, averaging replaces $P$ by $P+\frac12\sigma^2P''$. The area then grows by

$$-\frac{\sigma^2}{2}\int_0^\infty P''\,d\varepsilon=\frac{\sigma^2}{2}P'(0)=\frac{\sigma^2}{2W},$$

since $P'$ vanishes at infinity. For $\sigma=3$ µeV this is $9/61.6=0.15$ µeV, or 0.6 % of $A$. The full average gives the same 0.15 µeV, and it raises $W$ by 1.0 %, to 31.1 µeV. As $W$ grows by the larger fraction, $A/W$ falls and the curve looks hotter. The inversion gives $T=0.153$ K and $t=9.95$ µeV. The likeness to heat is not exact. For $t=1$ µeV the same noise pushes $A/W$ to 0.692, below $\ln2$, and the inversion has no solution. At $T=0.05$ K and $t=10$ µeV it raises the inferred temperature to about 0.06 K. A single trap that switches between two states superposes two shifted curves. If the shifts are small compared with the width, only their variance matters and the result is the same. For larger shifts the Gaussian average need not describe it.

Q: How near is all this to a real device?

A: The numbers are meant for a silicon double dot under a gate oxide of SiO$_2$, in a dilution refrigerator. As rough typical values, electron temperatures are around 0.1 K, lever arms around 0.1 eV/V, and valley splittings some tenths of a meV. Tunnel couplings can be set by a barrier gate over a wide range, which includes 10 µeV. None of the chosen values is far from typical, but the coupling to excited orbitals is the least certain. Real devices break the two-level assumption. For the inputs above that moves $t$ by 4 to 10 % if the whole curve is integrated, and by about 1 % with a 200 µeV window treated consistently. Smaller valley splittings cost more. At the same $t'=10$ µeV, gaps of 200 and 240 µeV give 10 % and 5 %, and gaps of 100 and 120 µeV give about 16 % and 11 %. If a valley splitting falls to the size of $kT$ or $t$, the perturbative estimate can no longer be relied on, and fitting the full multilevel curve is the safer course.

Other charge states matter little if they lie far away and the reservoirs are weakly coupled. At a distance $E=1000$ µeV the Boltzmann factor is about $10^{-34}$. What remains is the admixture by tunnelling to a reservoir, about $\Gamma/(2\pi E)$ for a level of width $\Gamma$, or $2\times10^{-5}$ for $\Gamma=0.1$ µeV. Close to a point where a reservoir can add or remove an electron, that protection is lost. A sweep too fast for relaxation, or a charge sensor that drives transitions, breaks the equilibrium assumption itself. The fitted $T$ is then a parameter of the curve and need not be the temperature of anything. The numerical output lists the values for the other detunings and temperatures.

## Calculated quantities

```
tunnel coupling t = 10.0 ueV, temperature T = 0.15 K
thermal energy kT = 12.926 ueV, x = t/kT = 0.7736
central width W = 30.815 ueV
  W at T->0: 20.000 ueV; W at t->0: 25.852 ueV
  W on the gate axis at 0.1 eV/V = 0.3081 mV
missing area A = 24.988 ueV
  tunnel part = 20.000 ueV, thermal part = 4.988 ueV
ratio A/W = 0.8109; limits 0.6931 and 1
error in x per 1% error in A/W = 4.78 %
share of the step from eigenstate change = 75.5 %
numerical curve: W = 30.815 ueV, A = 24.988 ueV
  recovered t = 10.000 ueV, T = 0.1500 K
eps (ueV) | P | tunnel missing | thermal missing
     10 | 0.31251 | 5.528e-01 | 1.347e-01
     20 | 0.56453 | 2.929e-01 | 1.426e-01
     50 | 0.90011 | 7.152e-02 | 2.836e-02
    100 | 0.97985 | 1.942e-02 | 7.344e-04
    200 | 0.99504 | 4.963e-03 | 3.513e-07
T (K) | W (ueV) | A (ueV) | A/W, at the same t
  0.02 | 20.000 | 20.000 | 1.0000
  0.05 | 20.389 | 20.083 | 0.9850
  0.15 | 30.815 | 24.988 | 0.8109
  0.50 | 87.715 | 62.031 | 0.7072
  1.00 | 173.120 | 120.619 | 0.6967
neglected effects, rough inputs:
  valley: cross coupling 10 ueV, gaps 500 and 600 ueV
  orbital: cross coupling 30 ueV, gaps 2000 and 2500 ueV
  charge noise: rms detuning 3.0 ueV
case | W (ueV) | A (ueV) | inferred t (ueV) | inferred T (K)
  valleys | 30.848 | 25.346 | 10.436 | 0.1472
  orbitals | 30.834 | 25.791 | 10.986 | 0.1429
  noise | 31.134 | 25.133 | 9.952 | 0.1526
area lost beyond a 200 ueV window = 0.998 ueV (4.0 % of A)
g difference 0.001 at 1 T: detuning shift +-0.0289 ueV
other charge states 1000 ueV away: weight 2.5e-34
```
